\section*{The Phillips-Kleinman pseudopotential from shifted core levels, with ytterbium 6s}

\section*{Setting}

A valence electron of a heavy atom moves in a deep potential, and its orbital must be orthogonal to every core orbital of the same symmetry. The resulting rapid oscillations near the nucleus are costly to represent. This problem replaces orthogonality by a repulsive operator and asks what that replacement preserves.

Let $H=T+V$ be a fixed Hermitian one-electron Hamiltonian, with kinetic energy $T$ and potential $V$. If $V$ came from a self-consistent calculation, it is now frozen. The orthonormal core states $|c\rangle$ and a valence state $|v\rangle$ satisfy
\begin{equation}
H|c\rangle=E_c|c\rangle,\qquad H|v\rangle=E_v|v\rangle,\qquad \langle c|v\rangle=0,\qquad E_c<E_v .
\end{equation}
There are $N_c$ core states. Define the projectors
\begin{equation}
P=\sum_c|c\rangle\langle c|,\qquad Q=1-P .
\end{equation}

\section*{(a) Shifting the core levels}

\textbf{Question.} For a real reference energy $E$, consider the projected Hamiltonian $H_{\rm PK}(E)=QHQ+EP$. Write it as $H$ plus a correction, and find its spectrum.

\textbf{Solution.} Since each $|c\rangle$ is an eigenstate of $H$,
\begin{equation}
HP=\sum_c E_c|c\rangle\langle c| .
\end{equation}
The energies are real, so the right side is Hermitian. Taking the adjoint gives $PH=HP$. Therefore $PHP=HP^2=HP$, and
\begin{align}
QHQ&=(1-P)H(1-P)\nonumber\\
&=H-HP-PH+PHP\nonumber\\
&=H-HP-HP+HP=H-\sum_cE_c|c\rangle\langle c| .
\end{align}
Adding $EP=\sum_cE|c\rangle\langle c|$ yields
\begin{equation}
H_{\rm PK}(E)=H+\sum_c(E-E_c)|c\rangle\langle c| .
\label{hpk}
\end{equation}
Acting on one core state $|c\rangle$, orthonormality selects a single term of the sum:
\begin{equation}
H_{\rm PK}(E)|c\rangle=E_c|c\rangle+(E-E_c)|c\rangle=E|c\rangle .
\end{equation}
On any eigenstate $|n\rangle$ outside the core, $\langle c|n\rangle=0$, so the sum vanishes and
\begin{equation}
H_{\rm PK}(E)|n\rangle=H|n\rangle=E_n|n\rangle .
\end{equation}
The core and non-core states together are complete, so there are no further levels. Every core level moves to $E$, and every other level stays where it was. The same holds for a continuum, because $H_{\rm PK}$ and $H$ coincide on the whole space orthogonal to the core.

\section*{(b) An orbital that need not be orthogonal}

\textbf{Question.} Which choice of $E$ allows core functions to be mixed into the valence orbital without changing its energy? Obtain the equation for the mixed orbital directly from $Hv=E_vv$ as well.

\textbf{Solution.} Try
\begin{equation}
|\varphi\rangle=|v\rangle+\sum_c a_c|c\rangle,\qquad a_c=\langle c|\varphi\rangle .
\label{phi}
\end{equation}
By part (a),
\begin{equation}
H_{\rm PK}(E)|\varphi\rangle=E_v|v\rangle+E\sum_ca_c|c\rangle .
\end{equation}
This equals $E_v|\varphi\rangle$ with some $a_c\neq0$ if and only if $E=E_v$. The valence and core states are then degenerate, and the $a_c$ are free.

For the direct route, insert $|v\rangle=|\varphi\rangle-\sum_c|c\rangle\langle c|\varphi\rangle$ into the valence equation:
\begin{equation}
H|\varphi\rangle-\sum_cE_c|c\rangle\langle c|\varphi\rangle
=E_v|\varphi\rangle-E_v\sum_c|c\rangle\langle c|\varphi\rangle .
\end{equation}
Moving the last sum to the left gives the Phillips-Kleinman equation,
\begin{equation}
(T+V+V_R)|\varphi\rangle=E_v|\varphi\rangle,\qquad
V_R=\sum_c(E_v-E_c)|c\rangle\langle c| .
\label{pk}
\end{equation}
For any function $f$,
\begin{equation}
\langle f|V_R|f\rangle=\sum_c(E_v-E_c)|\langle c|f\rangle|^2\ge0 ,
\end{equation}
so $V_R$ is repulsive. It is nonlocal, since its action at one point requires the integrals $\langle c|f\rangle$ over all space. In a spherical atom it also depends on angular momentum: an $s$ orbital overlaps $s$ cores and has zero overlap with $p$, $d$ and $f$ cores.

The reference energy separates three cases. If $E<E_v$, the shifted cores still lie below the valence level, and an unconstrained energy minimization falls into them. If $E>E_v$, the valence energy is right, but a nondegenerate valence eigenfunction is $v$ itself, with its oscillations. At $E=E_v$ the collapse is removed and the freedom to smooth the orbital appears. With this $E$ held fixed, other valence levels also keep their energies, but those at a different energy keep their original orbitals.

\section*{(c) The smoothest orbital and the cancellation}

\textbf{Question.} Fix the $a_c$ by minimizing the mean kinetic energy of $\varphi$. How does $V_R$ then act against $V$?

\textbf{Solution.} Minimize
\begin{equation}
\bar T=\frac{\langle\varphi|T|\varphi\rangle}{\langle\varphi|\varphi\rangle}.
\end{equation}
Treat $a_c^*$ as independent of $a_c$. The derivative of the numerator is $\langle c|T|\varphi\rangle$ and that of the denominator is $\langle c|\varphi\rangle=a_c$. The quotient rule gives
\begin{equation}
\frac{\partial\bar T}{\partial a_c^*}
=\frac{\langle c|T|\varphi\rangle-\bar T a_c}{\langle\varphi|\varphi\rangle}=0
\quad\Rightarrow\quad \langle c|T|\varphi\rangle=\bar T a_c .
\end{equation}
Since $T=H-V$ and $\langle c|H=E_c\langle c|$, the left side is also $E_ca_c-\langle c|V|\varphi\rangle$. Hence
\begin{equation}
(E_c-\bar T)a_c=\langle c|V|\varphi\rangle .
\label{stationary}
\end{equation}
Now split $E_v-E_c=(E_v-\bar T)-(E_c-\bar T)$ in $V_R|\varphi\rangle$ and use \eqref{stationary}:
\begin{align}
V_R|\varphi\rangle&=\sum_c(E_v-E_c)a_c|c\rangle\nonumber\\
&=(E_v-\bar T)\sum_ca_c|c\rangle-\sum_c|c\rangle\langle c|V|\varphi\rangle .
\end{align}
The sums are $P|\varphi\rangle$ and $PV|\varphi\rangle$. Adding $V|\varphi\rangle$ gives
\begin{equation}
(V+V_R)|\varphi\rangle=QV|\varphi\rangle+(E_v-\bar T)P|\varphi\rangle .
\end{equation}
The part of $V\varphi$ that core functions can represent is removed. It is replaced by $(E_v-\bar T)P|\varphi\rangle$, whose coefficient is on the valence energy scale if the minimization brings $\bar T$ down to the size of $|E_v|$. The expectation value of \eqref{pk} in $\varphi$ shows that this coefficient is also the mean net potential, $E_v-\bar T=\langle V+V_R\rangle$. The cancellation is incomplete: it is limited by how well the core functions represent $V\varphi$.

\section*{(d) What happens to the charge density}

\textbf{Question.} Compare the density of the normalized pseudo-orbital with that of $v$ outside the core.

\textbf{Solution.} Orthonormality gives $\langle\varphi|\varphi\rangle=1+\sum_c|a_c|^2$. Where the core functions have decayed, $\varphi\simeq v$, so after normalization
\begin{equation}
\frac{|\varphi_{\rm norm}|^2}{|v|^2}\simeq\frac{1}{1+\sum_c|a_c|^2}<1 .
\label{tail}
\end{equation}
The energy is preserved, but the outer charge is not. A density built from $|\varphi_{\rm norm}|^2$ would place too little charge in the region where the core functions have decayed. The remedy is to recover $|v\rangle=Q|\varphi\rangle$ from \eqref{phi} before forming the density.

\section*{(e) Leaving out tight basis functions}

\textbf{Question.} Let $v$ be the lowest non-core state. In a trial space of at least $N_c+1$ functions, bound the lowest root $\epsilon_{\rm PK}$ of $H_{\rm PK}(E_v)$ from both sides.

\textbf{Solution.} By part (a), no eigenvalue of $H_{\rm PK}(E_v)$ lies below $E_v$. The variational principle then gives $\epsilon_{\rm PK}\ge E_v$.

For the upper bound, let $\lambda$ be root number $N_c+1$ of the original $H$ in the same trial space. Every normalized combination $f$ of its lowest $N_c+1$ trial eigenvectors has $\langle f|H|f\rangle\le\lambda$. The $N_c$ linear conditions $\langle c|f\rangle=0$ on $N_c+1$ coefficients have a nonzero solution. For that $f$, $V_Rf=0$, so $\langle f|H_{\rm PK}|f\rangle=\langle f|H|f\rangle\le\lambda$. Thus
\begin{equation}
E_v\le\epsilon_{\rm PK}\le\lambda .
\label{bounds}
\end{equation}
With the true core projectors, the pseudopotential level is never worse than the corresponding root of the original problem in that basis.

\section*{(f) A core taken from another atom or ion}

\textbf{Question.} Suppose the projector uses orthonormal functions $c'$ close to the $c$ but not eigenstates of $H$. What happens to the valence level?

\textbf{Solution.} Now $P'=\sum_{c'}|c'\rangle\langle c'|$ does not commute with $H$, and the simplification in part (a) fails. Let $Q'=1-P'$ and consider the lowest level of $Q'HQ'$ in the space orthogonal to all $c'$. The $N_c+1$ states $\{c,v\}$ have a combination orthogonal to the $N_c$ functions $c'$, with mean energy at most $E_v$. The level therefore cannot lie above $E_v$.

For its leading shift, pair each $c'$ with the $c$ it resembles and write $f=v+\sum_cb_cc+\sum_wd_ww$, where $w$ are higher states separated from $v$ by a gap. To first order in the small overlaps, $\langle c'|f\rangle=0$ requires $b_c=-\langle c'|v\rangle$. Admitting $w$ costs $\sum_w|d_w|^2(E_w-E_v)$ and changes $b_c$ by terms of order $d_w\langle c'|w\rangle$. The best $d_w$ is then second order and affects the energy at fourth order. What remains is
\begin{align}
\Delta E&\simeq\frac{E_v+\sum_c|b_c|^2E_c}{1+\sum_c|b_c|^2}-E_v
=\frac{-\sum_c|b_c|^2(E_v-E_c)}{1+\sum_c|b_c|^2}\nonumber\\
&\simeq-\sum_c(E_v-E_c)|\langle c'|v\rangle|^2 .
\label{foreign}
\end{align}
For this constrained level the error is second order in the overlap, but is weighted by the core depth. Equation \eqref{foreign} is the leading term only: mixing of the $c'$ among the core states adds third-order terms, so it is less accurate for cores of another element than for an ion of the same one.

The result does not cover inserting the $c'$ directly into $V_R$ of \eqref{pk}. The operator $H+\sum_c(E_v-E_c)|c'\rangle\langle c'|$ couples the degenerate states $c$ and $v$ by about $(E_v-E_c)\langle c'|v\rangle$. It also couples two shifted cores $c$ and $c_2$ by about $(E_{c_2}-E_c)\langle c'|c_2\rangle$, which can be the larger term when the cores come from another element. Its levels can therefore shift at first order in the overlaps, which is a much larger error. Strict orthogonality to the $c'$ avoids this coupling.

\section*{(g) The 6s level of ytterbium}

\textbf{Question.} Apply the results to a free Yb atom, the metal in precursors such as tris(cyclopentadienyl)ytterbium. Which of its properties survive the replacement, and how large are the omitted effects?

\textbf{Solution.} The configuration is [Xe]$4f^{14}6s^2$. The model is nonrelativistic, spherical and spin-unpolarized Kohn-Sham theory with local-density exchange and VWN correlation. The $s$ channel has 28 Gaussian functions; $1s$ to $5s$ are core and $6s$ is valence.

\emph{Energy.} The original $6s$ level is $-3.7276$ eV. The lowest Phillips-Kleinman level is also $-3.7276$ eV, and it is sixfold: five shifted cores and $6s$. An independent grid integration of the original radial equation gives $-3.7277$ eV. In a further test the cores were moved to $-1.8638$ eV instead; the lowest nine levels agreed with part (a) within $2.2\times10^{-8}$ eV.

\emph{Shape.} The minimization in part (c) gives
\begin{equation}
(a_{1s},\ldots,a_{5s})=(0.00153,\,-0.01025,\,0.03622,\,0.11633,\,0.46055).
\end{equation}
The individual signs depend on the arbitrary overall sign chosen for each orbital; the squares do not. The five radial nodes of $6s$ disappear, counting sign changes where the radial function exceeds one thousandth of its maximum. The kinetic energy falls from 26.23 to 1.82 eV.

\emph{Cancellation.} For $5s$, the contribution to the repulsion before normalization is
\begin{equation}
(-3.728+45.821)\times0.46055^2=8.93\ \mathrm{eV}.
\end{equation}
From $1s$ to $5s$ the contributions are 0.13, 0.97, 2.69, 5.22 and 8.93 eV, with sum 17.94 eV. The squared coefficients add to 0.2271, so
\begin{equation}
\langle V_R\rangle=\frac{17.94}{1.2271}=14.62\ \mathrm{eV}.
\end{equation}
This offsets 72\% of $\langle V\rangle=-20.17$ eV and leaves $-5.55$ eV. Adding the kinetic energy restores the level: $1.82-5.55=-3.73$ eV. About half the repulsion comes from $5s$, the shallowest core level: its large admixture outweighs its small energy shift.

\emph{Density.} Equation \eqref{tail} predicts a ratio $1/1.2271=0.815$. The computed ratio at 0.423 nm is 0.815. The normalized pseudo-orbital thus has 18.5\% less density there than $6s$, although its energy is unchanged.

\emph{Basis size.} Keep the potential and core functions fixed and retain the 11 most diffuse functions, with exponents up to 10.24 bohr$^{-2}$. The sixth root of the original $H$ is then 4.54 eV too high, relative to the 28-function result. With 15 functions it is 2.32 eV too high. The Phillips-Kleinman error is below 0.1 meV in both cases, inside the bounds \eqref{bounds}. The small space therefore already contains a good approximation to some state of the sixfold level at $E_v$. The energy alone does not show how much $6s$ that state contains, because the shifted cores lie at the same energy; its overlap with the core functions should be checked before $Q|\varphi\rangle$ is used. The two errors of the original $H$ measure how far the upper bound $\lambda$ lies above $E_v$; they need not be errors of a $6s$-like state. With 11 functions the deepest cores cannot be represented and fewer than five roots are mainly core. Most of the $6s$ character then sits in a root below the sixth, and the sixth root, at $-3.73+4.54=+0.81$ eV, is unbound.

\emph{Foreign core.} Using the $s$ cores of Yb$^{2+}$ while keeping the neutral atom's $H$ shifts the constrained level of part (f) by $-0.896$ meV. Equation \eqref{foreign} gives the same value to the printed digits. This measures the change of projector alone; the change of potential in an ion is a separate effect.

\emph{Relativity.} A self-consistent scalar-relativistic calculation in the zeroth-order regular approximation (ZORA) puts $6s$ at about $-4.07$ eV, a shift of about $-0.35$ eV. The corresponding Phillips-Kleinman level coincides with it, since parts (a) and (b) need a Hermitian $H$ and its core eigenstates, whatever the form of the kinetic operator. Spin-orbit coupling has no first-order effect on an $s$ level. The $4f$ level moves much further, from $-7.8$ to about $-3.3$ eV, and ends above $6s$. Orbital energies therefore do not provide a dependable division into core and valence here. The $s$-channel identity is unaffected, because its projectors do not act on $f$ functions.

\emph{Comparison with the real case.} The orbital energy is not an ionization energy. Lowering the $6s$ occupation from 2 to 1.5 moves the nonrelativistic level to $-6.17$ eV. By Janak's theorem the orbital energy is the derivative of the total energy with respect to occupation, so this midpoint estimates the cost of removing one electron as 6.2 eV. The measured value is roughly 6 eV, but the estimate still omits relativity and the spin polarization of the ion, which act in opposite directions, so the closeness does not validate the model. In tris(cyclopentadienyl)ytterbium the metal is formally trivalent, with a $4f^{13}$ shell and no $6s^2$ pair. The free atom is thus far from the precursor's charge state. Ligand fields, the open-shell multiplets and correlation beyond the local functional are absent, and their effects are not sized here. What carries over is the operator identity, provided the core functions are eigenstates of the one-electron Hamiltonian in use. It does not by itself guarantee a molecular total energy or a transferable potential. The remaining values are listed in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Yb atom, nonrelativistic LDA (VWN), s channel
electrons from density: 70.000000
s functions: 28
level 1s: -56709.9128 eV
level 2s: -9196.8284 eV
level 3s: -2053.8160 eV
level 4s: -389.4482 eV
level 5s: -45.8205 eV
level 6s: -3.7276 eV
level 4f: -7.794 eV
test reference energy: -1.8638 eV
max change, lowest 9 levels: 2.2e-08 eV
PK lowest level: -3.7276 eV
Numerov 6s of original H: -3.7277 eV
levels degenerate at E_v: 6
radial nodes, 6s and phi: 5, 0
admixture a_1s: +0.00153
admixture a_2s: -0.01025
admixture a_3s: +0.03622
admixture a_4s: +0.11633
admixture a_5s: +0.46055
kinetic energy of 6s: 26.227 eV
kinetic energy of phi: 1.823 eV
<V> in 6s: -29.954 eV
<V> in phi: -20.167 eV
<V_R> in phi: 14.617 eV
<V + V_R> in phi: -5.550 eV
outer radius tested: 0.423 nm
density ratio phi/6s there: 0.8150
1/(1 + sum a_c^2): 0.8150
small basis: 11 functions, largest exponent 10.24 bohr^-2
  6s error, original H: 4.5383 eV
  6s error, PK: 0.0000 eV
small basis: 15 functions, largest exponent 163.84 bohr^-2
  6s error, original H: 2.3215 eV
  6s error, PK: 0.0000 eV
6s shift with Yb2+ core: -0.896 meV
second-order estimate: -0.896 meV
6s with ZORA: -4.0727 eV
PK lowest level with ZORA: -4.0727 eV
relativistic 6s shift: -0.3451 eV
4f with ZORA: -3.319 eV
6s level at occupation 1.5: -6.1715 eV
\end{verbatim}
